# Current response and noise of a level coupled to three reservoirs: a numerical check

```python
"""
Result under test: one level (energy eps) weakly coupled to three reservoirs
with widths Gamma_a, chemical potentials mu_a and common temperature T has
    L_ab = dJ_a/dmu_b = Gamma_a (delta_ab - Gamma_b/Gamma) g_b   (hbar = 1),
    g_b = f_b (1 - f_b)/kT,  f_b = Fermi function of (eps - mu_b)/kT.
J_a is the particle current from reservoir a into the level, Gamma the sum of
the widths. L is symmetric at equilibrium and generally asymmetric at bias.
C_ab is the growth rate of the covariance of the transferred particle numbers.
Energies are in micro-eV. Carriers are holes of charge +e, so mu = e V.
"""
import numpy as np
from scipy import constants as const
from scipy.special import expit

e, hbar = const.e, const.hbar
temperature = 0.1
kT = const.k * temperature / e * 1e6
widths = np.array([0.05, 0.10, 0.15])
eps = 5.0
mu_eq = np.zeros(3)
mu_bias = np.array([30.0, 0.0, -10.0])
to_nS = e**2 / hbar * 1e9
to_pA = e**2 / hbar * 1e-6 * 1e12
to_noise = 2 * e**2 * (1e-6 * e / hbar) * 1e30   # one-sided, fA^2/Hz


def fermi(energy, mu):
    return expit(-(energy - mu) / kT)


def generator(mu, level, gam, chi):
    """Two-state rate matrix (empty, filled) with counting fields chi."""
    f = fermi(level, mu)
    fill, drain = gam * f, gam * (1 - f)
    return np.array([[-fill.sum(), (drain * np.exp(-chi)).sum()],
                     [(fill * np.exp(chi)).sum(), -drain.sum()]])


def master_currents(mu, level=eps, gam=widths):
    """Currents from the numerically solved steady state."""
    w = generator(mu, level, gam, np.zeros(3))
    system = np.array([w[0], [1.0, 1.0]])
    p_empty, p_filled = np.linalg.solve(system, [0.0, 1.0])
    f = fermi(level, mu)
    return gam * f * p_empty - gam * (1 - f) * p_filled


def response(current, mu, step=0.01):
    """Matrix dJ_a/dmu_b by central differences."""
    columns = []
    for b in range(3):
        shift = step * np.eye(3)[b]
        columns.append((current(mu + shift) - current(mu - shift)) / (2 * step))
    return np.array(columns).T


def formula_response(mu, level=eps, gam=widths):
    f = fermi(level, mu)
    g = f * (1 - f) / kT
    return (np.diag(gam) - np.outer(gam, gam) / gam.sum()) * g[None, :]


def close(x, y, tol):
    """Largest difference relative to the largest element of y."""
    return np.max(np.abs(x - y)) <= tol * np.max(np.abs(y))


# Response and its sums; tolerance covers the finite-difference truncation.
L_eq = response(master_currents, mu_eq)
L_bias = response(master_currents, mu_bias)
for mu, L in ((mu_eq, L_eq), (mu_bias, L_bias)):
    assert close(L, formula_response(mu), 1e-5)
    assert np.max(np.abs(L.sum(axis=0))) < 1e-9
assert close(L_eq, L_eq.T, 1e-9)
assert np.max(np.abs(L_eq.sum(axis=1))) < 1e-8
assert abs(L_bias[0, 1] - L_bias[1, 0]) > 0.1 * np.max(np.abs(L_bias))

# Level shift: row sums and lever arms.
h = 0.01
dJ_deps = (master_currents(mu_bias, eps + h)
           - master_currents(mu_bias, eps - h)) / (2 * h)
row_sums = L_bias.sum(axis=1)
assert close(-dJ_deps, row_sums, 1e-5)
lever = np.array([0.10, 0.10, 0.10])


def lever_response(mu0, arms):
    return response(lambda mu: master_currents(mu, eps + arms @ (mu - mu0)), mu0)


L_lever = lever_response(mu_bias, lever)
uneven = np.array([0.05, 0.20, 0.10])
for arms in (lever, uneven):
    expected = L_bias - np.outer(row_sums, arms)
    assert close(lever_response(mu_bias, arms), expected, 1e-5)
    assert close(lever_response(mu_eq, arms), L_eq, 1e-5)

# First-order growth of the asymmetry with a small bias.
small = 0.2
L_small = response(master_currents, np.array([small / 2, -small / 2, 0.0]))
slope_numeric = (L_small[0, 1] - L_small[1, 0]) / small
f0 = fermi(eps, 0.0)
gamma12 = widths[0] * widths[1] / widths.sum()
slope_formula = gamma12 * f0 * (1 - f0) * (1 - 2 * f0) / kT**2
assert abs(slope_numeric / slope_formula - 1) < 1e-3

# Biased state with equal distances |mu_a - eps|.
distance = 20.0
mu_special = eps + distance * np.array([1.0, -1.0, -1.0])
L_special = response(master_currents, mu_special)
J_special = master_currents(mu_special)
assert close(L_special, L_special.T, 1e-8)
assert abs(J_special[0]) > 0.1 * widths[0]


# Noise from the dominant eigenvalue of the counting generator.
def numeric_noise(mu, step=1e-3):
    def dominant(chi):
        return np.max(np.linalg.eigvals(generator(mu, eps, widths, chi)).real)
    C = np.zeros((3, 3))
    unit = step * np.eye(3)
    for a in range(3):
        for b in range(3):
            C[a, b] = (dominant(unit[a] + unit[b]) - dominant(unit[a] - unit[b])
                       - dominant(unit[b] - unit[a])
                       + dominant(-unit[a] - unit[b])) / (4 * step**2)
    return C


def formula_noise(mu):
    f, total = fermi(eps, mu), widths.sum()
    g_in, g_out = widths @ f, widths @ (1 - f)
    J = widths * (f - g_in / total)
    pair = np.outer(f, 1 - f)
    return (np.diag(widths * (f * g_out + (1 - f) * g_in))
            - np.outer(widths, widths) * (pair + pair.T)
            - 2 * np.outer(J, J)) / total


C_eq, C_bias, C_special = map(numeric_noise, (mu_eq, mu_bias, mu_special))
for mu, C in ((mu_eq, C_eq), (mu_bias, C_bias), (mu_special, C_special)):
    assert close(C, formula_noise(mu), 1e-5)
assert close(C_eq, 2 * kT * L_eq, 1e-5)
assert not close(C_bias, 2 * kT * L_bias, 0.05)
assert not close(C_special, 2 * kT * L_special, 0.05)

# Coherent currents by quadrature over energy, E = eps + (Gamma/2) tan(theta).
n_theta = 40000
theta = (np.arange(n_theta) + 0.5) * np.pi / n_theta - np.pi / 2


def coherent_currents(mu, gam=widths):
    total = gam.sum()
    energy = eps + total / 2 * np.tan(theta)
    d_energy = total / 2 / np.cos(theta)**2 * np.pi / n_theta
    lorentz = d_energy / ((energy - eps)**2 + total**2 / 4) / (2 * np.pi)
    f = [fermi(energy, m) for m in mu]
    return np.array([sum(gam[a] * gam[b] * np.sum(lorentz * (f[a] - f[b]))
                         for b in range(3)) for a in range(3)])


L_coh = response(coherent_currents, mu_bias)
L_coh_eq = response(coherent_currents, mu_eq)
assert close(L_coh_eq, L_coh_eq.T, 1e-8)
half = widths / 2
L_coh_half = response(lambda mu: coherent_currents(mu, half), mu_bias)
error_full = np.max(np.abs(L_coh - L_bias)) / np.max(np.abs(L_bias))
L_half = formula_response(mu_bias, gam=half)
error_half = np.max(np.abs(L_coh_half - L_half)) / np.max(np.abs(L_half))
assert error_full < 0.05
assert 1.8 < error_full / error_half < 2.2
broadening_shift = np.max(np.abs(L_coh / L_bias - 1))

# Closed system: level plus three discretized reservoirs, evolved unitarily.
# Larger widths keep it small; the time lies before the recurrence time.
wide = 4 * widths
n_modes, half_band = 340, 80.0
spacing = 2 * half_band / n_modes
modes = eps - half_band + (np.arange(n_modes) + 0.5) * spacing
size = 1 + 3 * n_modes
couplings = np.zeros((3, size))
for a in range(3):
    first = 1 + a * n_modes
    couplings[a, first:first + n_modes] = np.sqrt(wide[a] * spacing / (2 * np.pi))
H = np.diag(np.concatenate(([eps], np.tile(modes, 3))))
H[0, :] += couplings.sum(axis=0)
H[:, 0] += couplings.sum(axis=0)
values, vectors = np.linalg.eigh(H)
time = 0.85 * 2 * np.pi / spacing
phase = np.exp(-1j * values * time)
level_row = vectors @ (phase * vectors[0])
kernel = np.array([2 * np.imag(np.conj(level_row)
                               * (vectors @ (phase * (c @ vectors))))
                   for c in couplings])


def closed_currents(mu):
    filled = np.concatenate(([0.0], *[fermi(modes, m) for m in mu]))
    return kernel @ filled


# The finite band changes the widths by about Gamma/(pi half_band) = 0.5 %.
closed_errors = []
for mu in (mu_eq, mu_bias):
    L_closed = response(closed_currents, mu)
    L_ref = response(lambda m: coherent_currents(m, wide), mu)
    assert close(L_closed, L_ref, 0.01)
    closed_errors.append(np.max(np.abs(L_closed - L_ref)) / np.max(np.abs(L_ref)))

# Thermal factors and a width-to-splitting ratio for the neglected states;
# rough typical germanium hole-dot values. They do not bound the error in G:
# at this bias, without interactions, the broadened tail of the upper spin
# state adds up to about 0.04 % to an element of G, and interference can change
# an element by about 0.7 % if both spin states share the lead channels.
g_factor, field, charging = 10.0, 0.3, 1500.0
mu_B = const.physical_constants["Bohr magneton in eV/T"][0] * 1e6
zeeman = g_factor * mu_B * field
spin_weight = fermi(eps + zeeman, mu_bias.max())
double_weight = fermi(eps + zeeman + charging, mu_bias.max())
interference = widths.sum() / (np.pi * zeeman)
assert spin_weight < 1e-3 and double_weight < 1e-3


def show(label, values_in, unit, digits=3):
    body = ", ".join(f"{v:.{digits}f}" for v in np.atleast_1d(values_in))
    print(f"{label}: {body} {unit}".rstrip())


show("temperature T", temperature, "K")
show("thermal energy kT", kT, "ueV")
show("widths Gamma_1,2,3", widths, "ueV")
show("Gamma/kT", widths.sum() / kT, "", 4)
show("level energy", eps, "ueV")
show("bias mu_1,2,3", mu_bias, "ueV")
show("equilibrium f", f0, "", 4)
show("biased f_1,2,3", fermi(eps, mu_bias), "", 4)
f_b = fermi(eps, mu_bias)
show("biased kT*g_1,2,3", f_b * (1 - f_b), "", 4)
show("biased occupation n", widths @ f_b / widths.sum(), "", 4)
show("biased currents I_1,2,3", master_currents(mu_bias) * to_pA, "pA")
for a in range(3):
    show(f"equilibrium G row {a + 1}", L_eq[a] * to_nS, "nS", 2)
for a in range(3):
    show(f"biased G row {a + 1}", L_bias[a] * to_nS, "nS", 2)
show("biased G12-G21", (L_bias[0, 1] - L_bias[1, 0]) * to_nS, "nS", 2)
show("biased ratio G12/G21", L_bias[0, 1] / L_bias[1, 0], "")
show("biased row sums of G", row_sums * to_nS, "nS", 2)
show("small-bias slope of G12-G21, numeric", slope_numeric * to_nS, "nS/ueV", 4)
show("small-bias slope of G12-G21, formula", slope_formula * to_nS, "nS/ueV", 4)
show("special bias mu_1,2,3", mu_special, "ueV")
show("special currents I_1,2,3", J_special * to_pA, "pA")
show("special G12, G21", [L_special[0, 1] * to_nS, L_special[1, 0] * to_nS], "nS")
show("equilibrium noise S12", C_eq[0, 1] * to_noise, "fA^2/Hz", 4)
show("equilibrium 4kT*G12", 2 * kT * L_eq[0, 1] * to_noise, "fA^2/Hz", 4)
show("biased noise S12, S21", [C_bias[0, 1] * to_noise,
     C_bias[1, 0] * to_noise], "fA^2/Hz", 4)
show("biased 4kT*G12, 4kT*G21", [2 * kT * L_bias[0, 1] * to_noise,
     2 * kT * L_bias[1, 0] * to_noise], "fA^2/Hz", 4)
show("special noise S12", C_special[0, 1] * to_noise, "fA^2/Hz", 4)
show("special 4kT*G12", 2 * kT * L_special[0, 1] * to_noise, "fA^2/Hz", 4)
show("coherent biased G12, G21", [L_coh[0, 1] * to_nS, L_coh[1, 0] * to_nS],
     "nS", 2)
show("largest broadening change of a G element", 100 * broadening_shift, "%", 2)
show("broadening error ratio, Gamma to Gamma/2", error_full / error_half, "")
show("closed-system test widths", wide, "ueV")
show("closed-system mismatch, equilibrium and bias",
     100 * np.array(closed_errors), "% of largest element")
show("lever arms (rough)", lever, "", 2)
show("biased G12, G21 with lever arms", [L_lever[0, 1] * to_nS,
     L_lever[1, 0] * to_nS], "nS", 2)
show("g factor (rough)", g_factor, "", 0)
show("magnetic field", field, "T", 1)
show("Zeeman splitting", zeeman, "ueV", 1)
show("charging energy (rough)", charging, "ueV", 0)
print(f"Fermi factor of next spin state: {spin_weight:.1e}")
print(f"Fermi factor of double occupation: {double_weight:.1e}")
print(f"ratio Gamma/(pi*Zeeman): {interference:.1e}")
print("all tests passed")
```

Running it gives:

```
temperature T: 0.100 K
thermal energy kT: 8.617 ueV
widths Gamma_1,2,3: 0.050, 0.100, 0.150 ueV
Gamma/kT: 0.0348
level energy: 5.000 ueV
bias mu_1,2,3: 30.000, 0.000, -10.000 ueV
equilibrium f: 0.3589
biased f_1,2,3: 0.9479, 0.3589, 0.1492
biased kT*g_1,2,3: 0.0494, 0.2301, 0.1270
biased occupation n: 0.3522
biased currents I_1,2,3: 7.250, 0.162, -7.412 pA
equilibrium G row 1: 270.80, -108.32, -162.48 nS
equilibrium G row 2: -108.32, 433.28, -324.96 nS
equilibrium G row 3: -162.48, -324.96, 487.44 nS
biased G row 1: 58.12, -108.32, -89.65 nS
biased G row 2: -23.25, 433.28, -179.31 nS
biased G row 3: -34.87, -324.96, 268.96 nS
biased G12-G21: -85.07 nS
biased ratio G12/G21: 4.659
biased row sums of G: -139.85, 230.72, -90.87 nS
small-bias slope of G12-G21, numeric: 3.5476 nS/ueV
small-bias slope of G12-G21, formula: 3.5478 nS/ueV
special bias mu_1,2,3: 25.000, -15.000, -15.000 ueV
special currents I_1,2,3: 8.329, -3.331, -4.997 pA
special G12, G21: -38.328, -38.328 nS
equilibrium noise S12: -0.5982 fA^2/Hz
equilibrium 4kT*G12: -0.5982 fA^2/Hz
biased noise S12, S21: -0.8246, -0.8246 fA^2/Hz
biased 4kT*G12, 4kT*G21: -0.5982, -0.1284 fA^2/Hz
special noise S12: -0.8448 fA^2/Hz
special 4kT*G12: -0.2117 fA^2/Hz
coherent biased G12, G21: -107.41, -23.47 nS
largest broadening change of a G element: 0.95 %
broadening error ratio, Gamma to Gamma/2: 1.993
closed-system test widths: 0.200, 0.400, 0.600 ueV
closed-system mismatch, equilibrium and bias: 0.464, 0.464 % of largest element
lever arms (rough): 0.10, 0.10, 0.10
biased G12, G21 with lever arms: -94.33, -46.32 nS
g factor (rough): 10
magnetic field: 0.3 T
Zeeman splitting: 173.7 ueV
charging energy (rough): 1500 ueV
Fermi factor of next spin state: 3.2e-08
Fermi factor of double occupation: 8.2e-84
ratio Gamma/(pi*Zeeman): 5.5e-04
all tests passed
```
